# Overflow rinse or dump rinses for a millionfold contaminant reduction?

**Question**

I have a rinse tank that holds 40 L of liquid with the wafers in place. At the start the liquid contains 100 mg/L of a dissolved contaminant, evenly distributed, and I have to bring that down by a factor of a million. Clean water enters at 20 L/min and the excess runs over the rim. The tank is stirred well enough to call it perfectly mixed.

My first thought was that 40 L of fresh water replaces the 40 L in the tank, so one tank volume, or two to be safe, should do. But if the tank is mixed, some of the fresh water must run over the rim too, and I don't see how to count that.

The tank can also be drained through a large valve in 10 s and refilled at the same 20 L/min. About 2% of the liquid stays behind, at the bottom and as films on the wafers and carrier. How many tank volumes does the overflow rinse need, and how does it compare with draining and refilling several times?

**Answer**

Your doubt about the first estimate is justified. One tank volume would be enough if the fresh water pushed the old liquid out ahead of it without mixing. In a mixed tank, what leaves is a sample of the current contents, including water you have just added. A mass balance does the counting.

**The overflow rinse**

Let $V$ be the liquid volume, $Q$ the flow of clean water, $C(t)$ the contaminant concentration and $C_0$ its initial value. I assume that the feed contains no contaminant, and that none is released from surfaces or destroyed by reaction during the rinse.

The tank holds a contaminant mass $CV$. In a short time $dt$ a volume $Q\,dt$ flows in, carrying none. An equal volume flows out and, because of the perfect mixing, it has the tank concentration $C$. The mass therefore changes by

$$
d(CV)=-C\,Q\,dt .
$$

Since $V$ is constant, dividing by $CV$ separates the variables:

$$
\frac{dC}{C}=-\frac{Q}{V}\,dt .
$$

Integrating from $C_0$ at time zero to $C$ at time $t$ gives

$$
\ln\frac{C}{C_0}=-\frac{Qt}{V},
\qquad
C=C_0\,e^{-Qt/V}.
$$

The combination $N=Qt/V$ is the volume of water supplied, measured in tank volumes. If the required reduction is $R=C_0/C$, then $\ln(C/C_0)=-\ln R$, and the two minus signs cancel:

$$
N=\ln R .
$$

For $R=10^6$,

$$
N=6\ln 10=6\times 2.3026=13.8 .
$$

So you need about 13.8 tank volumes. One tank volume leaves a fraction $e^{-1}=0.37$ of the contaminant, and each further factor of ten costs another 2.3 volumes. The flow does not appear in $N$: in this model a larger flow shortens the rinse but does not save water.

For your tank the water used is $13.8155\times 40\ \text{L}=553\ \text{L}$. The residence time is $V/Q=2\ \text{min}$, so the rinse takes $13.8155\times 2\ \text{min}=27.6\ \text{min}$.

**The dump rinses**

Let $f$ be the fraction of the liquid that stays behind after draining, including the films. Draining changes the amount of liquid but not its concentration, so the remaining volume $fV$ holds a contaminant mass $CfV$. Refilling adds $(1-f)V$ of clean water and restores the volume $V$. After mixing, the concentration is

$$
C'=\frac{C fV}{V}=fC .
$$

Each dump multiplies the concentration by $f$, so after $n$ dumps $C_n=C_0f^n$. The requirement is $f^n\le 1/R$. Taking logarithms gives $n\ln f\le-\ln R$. Multiplying by $-1$ reverses the inequality, and dividing by the positive number $\ln(1/f)$ leaves

$$
n\ge\frac{\ln R}{\ln(1/f)} .
$$

The number of dumps is the right-hand side rounded up to a whole number. I count the refill after every dump, including the last, but not the original filling, which both methods share. The water used, in tank volumes, is then

$$
W=n(1-f).
$$

With $f=0.02$ the right-hand side is 3.53, so you need four dumps. The concentrations after each refill are

- first dump: 2 mg/L;
- second dump: 0.04 mg/L;
- third dump: $8\times10^{-4}$ mg/L;
- fourth dump: $1.6\times10^{-5}$ mg/L.

The target is $100\ \text{mg/L}/10^6=10^{-4}$ mg/L. Three dumps miss it by a factor of eight. Four go beyond it, with a total reduction of $6.25\times10^6$.

Each refill takes $0.98\times40\ \text{L}=39.2\ \text{L}$, so the total is $4\times39.2\ \text{L}=157\ \text{L}$, or 3.92 tank volumes. The overflow rinse needs 3.5 times as much.

For the time, each cycle has 10 s (0.167 min) of draining and $39.2/20=1.96$ min of filling. If mixing takes negligible extra time, the total is

$$
4\,(0.167+1.96)\ \text{min}=8.5\ \text{min},
$$

against 27.6 min for the overflow. A slower drain reduces the time advantage, but there is ample room. Filling alone takes $4\times1.96=7.84$ min, so the two methods would tie if each drain took $(27.63-7.84)/4\approx5$ min.

You can also compare the methods at equal water use. After 3.92 tank volumes, the overflow rinse still has a fraction $e^{-3.92}=0.020$ of the contaminant, while the four dumps have left $1.6\times10^{-7}$.

**Why draining first saves water**

A dump removes most of the liquid in the tank before the next clean water is added and can dilute it. The overflow removes liquid while diluting it, so part of the water you add soon goes over the rim.

To put a number on this, compare the logarithmic reduction per tank volume of water. For the overflow it is $\ln R/N=1$. One dump gives a logarithmic reduction $\ln(1/f)$ for $1-f$ volumes of water, so its value is

$$
\eta=\frac{\ln(1/f)}{1-f}.
$$

This is greater than 1 for any $f$ between 0 and 1, because $1/x>1$ on the interval from $f$ to 1:

$$
\ln\frac1f=\int_f^1\frac{dx}{x}>\int_f^1dx=1-f .
$$

For $f=0.02$, $\eta=3.99$. The actual water saving is a factor of 3.5, because the number of dumps had to be rounded up from 3.53 to 4.

The advantage disappears if each dump removes very little. Put $f=1-\varepsilon$ with $\varepsilon$ small. Since $-\ln(1-\varepsilon)=\varepsilon+\varepsilon^2/2+\dots$,

$$
\eta=1+\frac{\varepsilon}{2}+\dots,
$$

which tends to the overflow value. With $\varepsilon=0.001$, the formulas above give 13 809 tiny dumps and 13.809 tank volumes, just below $\ln R=13.8155$. An overflow rinse is thus the limit of infinitely many infinitesimal dumps.

**How much the quality of the drain matters**

For the same millionfold reduction, the formulas for $n$ and $W$ give:

| $f$ | Dumps | Tank volumes |
|---|---|---|
| 0.01 | 3 | 2.97 |
| 0.02 | 4 | 3.92 |
| 0.05 | 5 | 4.75 |
| 0.10 | 6 | 5.40 |
| 0.20 | 9 | 7.20 |
| 0.50 | 20 | 10.00 |

The rows for 0.01 and 0.10 meet the target with no margin, since $0.01^3=0.10^6=10^{-6}$. If slightly more liquid stayed behind, you would need one more dump. It is therefore wise to measure $f$ with the wafers and carrier in place, and to plan with a value on the high side.

**Can rounding up ever make the dumps use more water?**

Not for a millionfold reduction. Write $L=\ln R$ and $a=\ln(1/f)$. Rounding up adds less than one dump, so $n<L/a+1$ and

$$
W<(1-f)\left(\frac La+1\right).
$$

The dumps use less water than the overflow if the right-hand side is at most $L$. Multiplying that condition by $a>0$ and collecting the terms with $L$ gives

$$
L\,[a-(1-f)]\ge a(1-f).
$$

The bracket is positive, as shown by the integral above, so a larger $L$ makes the condition easier to meet. For all $L\ge2$ it is enough to prove the case $L=2$:

$$
2a-2(1-f)\ge a(1-f)
\quad\Longleftrightarrow\quad
a(1+f)\ge2(1-f).
$$

Set $x=1/f>1$ and divide by $1+f$. The claim becomes $g(x)\ge0$, with

$$
g(x)=\ln x-\frac{2(x-1)}{x+1}.
$$

Here $g(1)=0$, and

$$
g'(x)=\frac1x-\frac{4}{(x+1)^2}=\frac{(x-1)^2}{x(x+1)^2}\ge0 ,
$$

so $g$ does not become negative for $x>1$. Within this model, a whole number of dumps therefore uses less water than the overflow whenever $\ln R\ge2$, whatever the value of $f$. Your $\ln R=13.8$ is far above that limit.

For smaller reductions the statement can fail. Take $\ln R=1.9$ and $f=e^{-1.9/19.0001}\approx0.905$, chosen so that 19 dumps fall just short. The twentieth brings the water to 1.903 volumes, slightly more than the 1.9 volumes of the overflow.

**What could spoil the result in a real tank**

First, the feed has to be clean enough. If it carries a concentration $C_{\rm in}$, the overflow balance becomes $V\,dC/dt=Q(C_{\rm in}-C)$. The difference $C-C_{\rm in}$ then obeys the earlier equation, so

$$
C=C_{\rm in}+(C_0-C_{\rm in})e^{-N}.
$$

For the dumps, $C'=fC+(1-f)C_{\rm in}$, and subtracting $C_{\rm in}$ gives $C'-C_{\rm in}=f(C-C_{\rm in})$. In both cases the concentration approaches $C_{\rm in}$ rather than zero. With a feed at or above $10^{-4}$ mg/L, neither method can bring your tank from 100 mg/L to below that target.

Second, the calculation concerns contaminant dissolved in well-mixed liquid. If some of it sits in a stagnant corner, diffuses slowly out of narrow trenches or desorbs from the wafer surface, that slower process can set the rinse time. A millionfold reduction in the liquid is then no proof of a millionfold reduction on the wafer.
